The Polaron Shift of an Ellipsoidal Band, Derived Two Ways

## First half: perturbation theory, direction by direction

For an electron with a single effective mass m, weak Fröhlich coupling to longitudinal optical (LO) phonons lowers the band minimum by αω, and the coupling constant α is proportional to √m. An ellipsoidal valley has up to three masses, and the formula does not say which to use. The choice matters. Take the L valley of GaAs, with rough masses 0.075 across its axis and 1.9 along it, in units of the electron mass. The harmonic mean of the three masses gives a shift of −0.0033 eV and the geometric mean gives −0.0047 eV. These two guesses differ by more than the whole effect one may want, which is the change of the energy separation between the Γ and L valleys caused by the polaron shifts. That change is −0.0012 eV for the inputs used below.

Neither mean is the right one. The shift contains the average over directions of the square root of a directional mass. This half derives that average by adding up virtual phonons one direction at a time. The second half reaches the same energy from a trial state, without assuming weak coupling, and then compares what the two derivations assume.

### The model

Atomic units are used in the algebra, so ħ, the electron mass and the elementary charge equal 1. Energies in the example are in eV and lengths in angstrom. The band near its minimum is

E(k) = k₁²/(2m₁) + k₂²/(2m₂) + k₃²/(2m₃), all mᵢ > 0,

with k measured from the minimum. The electron interacts with one LO phonon branch whose energy ω does not depend on the wavevector q. In a crystal of volume Ω the Hamiltonian is

H = Σᵢ pᵢ²/(2mᵢ) + Σ_q ω b_q† b_q + Σ_q V_q (b_q e^{iq·r} + b_q† e^{−iq·r}).

The phases of the phonon operators are chosen so that V_q is real, and V_q = V_{−q}. The zero-point energy of the phonons is left out, since the electron does not change it here.

The coupling is called isotropic when V_q depends on the length of q alone. This holds when the high-frequency dielectric constant ε∞ and the static one ε0 are scalars, as in a cubic crystal. The masses of a single valley may still be unequal, because one valley need not have the symmetry of the whole crystal.

### The strength of the coupling

V_q follows from a requirement on two static unit charges of equal sign, at r₁ and r₂. With the lattice frozen they repel with energy 1/(ε∞ r), where r = |r₁ − r₂|. With the lattice relaxed they repel with energy 1/(ε0 r). The lattice therefore contributes

1/(ε0 r) − 1/(ε∞ r) = −1/(ε* r), with 1/ε* = 1/ε∞ − 1/ε0.

The Hamiltonian must reproduce this. For static charges there is no kinetic energy, and each mode contributes

ω b_q† b_q + V_q (S_q b_q + S_q* b_q†), S_q = e^{iq·r₁} + e^{iq·r₂}.

Completing the square gives

ω (b_q† + V_q S_q/ω)(b_q + V_q S_q*/ω) − V_q² |S_q|²/ω.

The first term is a displaced oscillator whose lowest energy is zero, so the second term is the energy gained by the lattice. Since |S_q|² = 2 + 2cos(q·(r₁ − r₂)), the part that depends on the separation is

−2 Σ_q V_q² cos(q·(r₁ − r₂))/ω.

The Coulomb potential has the Fourier sum 1/r = Σ_q [4π/(Ωq²)] cos(q·(r₁ − r₂)). Matching the two expressions term by term requires 2V_q²/ω = 4π/(Ωε*q²), that is

V_q² = 2πω/(Ωε*q²). (1)

The constant part of |S_q|² is the self-energy of each static charge. Its sum over q diverges for a point charge. A mobile electron avoids the divergence because it recoils, and this is where the mass enters.

### One virtual phonon

Start from the electron at k = 0 with no phonon present. The interaction has no diagonal element in this state, so there is no first-order shift. In second order the electron emits a phonon q and recoils to momentum −q. The intermediate energy is ω + ε_q, where

ε_q = Σᵢ qᵢ²/(2mᵢ).

The starting energy is zero, so the energy denominator is −(ω + ε_q) and

ΔE = −Σ_q V_q²/(ω + ε_q). (2)

Write q = qn with n a unit vector. The recoil energy becomes q²/(2m(n)), where the directional mass is defined by

1/m(n) = n₁²/m₁ + n₂²/m₂ + n₃²/m₃. (3)

It is the inverse masses that are combined, because the phonon fixes the momentum of the electron, and the kinetic energy at fixed momentum contains the inverse-mass tensor. The combination Σᵢ mᵢnᵢ² would belong to an electron whose velocity is fixed along n. The two agree when n lies along a principal axis and differ in general.

Now replace the sum by an integral, Σ_q → Ω∫d³q/(2π)³, with d³q = q² dq dn, where dn is the element of solid angle. The q² of the volume element cancels the 1/q² of the coupling. The constants combine to 2πω/(8π³ε*) = ω/(4π²ε*), so

ΔE = −[ω/(4π²ε*)] ∫dn ∫₀^∞ dq / [ω + q²/(2m(n))]. (4)

For a fixed direction, substitute q = √(2m(n)ω) x. The denominator becomes ω(1 + x²), and

∫₀^∞ dq / [ω + q²/(2m(n))] = [√(2m(n)ω)/ω] ∫₀^∞ dx/(1 + x²) = (π/2) √(2m(n)/ω). (5)

This is the source of the square root. Equal intervals of wavevector along a ray enter with nearly equal weight as long as the recoil energy is well below ω. The weight has fallen to one half at q = √(2m(n)ω), so a heavy direction allows a longer range of wavevectors, in proportion to √m(n).

Let ⟨…⟩ denote the average over all directions with equal weight per solid angle, so that ∫dn √m(n) = 4π⟨√m⟩. Inserting (5) into (4),

ΔE = −[ω/(4π²ε*)] · 4π · (π/2) · √(2/ω) ⟨√m⟩ = −[ω/(2ε*)] √(2/ω) ⟨√m⟩.

Since (ω/2)√(2/ω) = √(ω/2),

ΔE = −(1/ε*) √(ω/2) ⟨√m⟩. (6)

At fixed ω and ε* the shift is proportional to the angular average of the square root of the directional mass, as was to be shown. For equal masses it becomes −αω with α = (1/ε*)√(m/(2ω)). For unequal masses the same form holds if m is replaced by

m_p = ⟨√m⟩². (7)

This m_p is the mass that gives the correct shift. It is not the mass with which the polaron moves, which remains a tensor.

### Why rescaling does not give a simple mean

One may try to remove the anisotropy by measuring each momentum component in its own unit, qᵢ = √mᵢ pᵢ. The recoil energy then becomes p²/2, the same in all directions. The coupling, however, becomes anisotropic, because q² = Σᵢ mᵢpᵢ². With d³q = √(m₁m₂m₃) d³p and p = pn, the steps that led to (6) now give

ΔE = −(1/ε*) √(ω/2) · √(m₁m₂m₃) ⟨1/(Σᵢ mᵢnᵢ²)⟩.

Comparison with (6) shows that

⟨√m⟩ = √(m₁m₂m₃) ⟨1/(Σᵢ mᵢnᵢ²)⟩.

The anisotropy has moved from the recoil to the coupling. The prefactor √(m₁m₂m₃) is the one found in the density of states, but the remaining average depends on the masses too, so the density-of-states mass does not suffice.

### A valley with one axis

Let the mass be m_l along the valley axis and m_t across it, and let u be the cosine of the angle between n and the axis. Equal weight per solid angle means equal weight per interval of u, and the integrand is even in u. For m_l > m_t, set s² = 1 − m_t/m_l. Then (3) reads

1/m = (1 − u²)/m_t + u²/m_l = (1 − s²u²)/m_t,

and the average is

⟨√m⟩ = √m_t ∫₀¹ du/√(1 − s²u²) = √m_t arcsin(s)/s. (8)

For m_l < m_t, set σ² = m_t/m_l − 1. The sign under the root changes, and ⟨√m⟩ = √m_t arcsinh(σ)/σ.

When m_l approaches m_t, s tends to zero and the result tends to √m_t, as it must. When m_l grows without limit at fixed m_t, s tends to 1 and ⟨√m⟩ tends to (π/2)√m_t, which is finite. The directional mass is then very large only in a narrow cone about the axis, and the cone shrinks fast enough for its contribution to stay bounded. In the opposite limit, m_l → 0 at fixed m_t, the average falls to zero as √m_l ln(2√(m_t/m_l)). The directions with a mass near m_t then form only a thin disc perpendicular to the axis. Well outside this disc √m(n) is close to √m_l/|u|, and the integral of 1/|u| down to the edge of the disc gives the logarithm.

### The size of the phonon cloud

To first order in the coupling, the amplitude of the state with one phonon q is −V_q/(ω + ε_q). The mean number of virtual phonons is, to leading order,

N_ph = Σ_q V_q²/(ω + ε_q)².

It need not be integrated afresh. Define F(λ) = Σ_q V_q²/(λ + ε_q) with V_q held fixed. By (5), with ω replaced by λ in the denominator, F is proportional to λ^(−1/2), so −dF/dλ = F/(2λ). The left side at λ = ω is N_ph, and F(ω) = |ΔE|. Hence

N_ph = |ΔE|/(2ω). (9)

Perturbation theory is sensible when this number is well below 1.

### The L and Γ valleys of GaAs

In a transferred-electron microwave device made of GaAs, electrons heated by the field pass from the Γ valley, which is nearly isotropic, to the L valleys, which are strongly elongated. The polaron shifts of the two minima differ, and this changes their separation. The inputs are rough typical values: mass 0.067 at Γ, m_t = 0.075 and m_l = 1.9 at L, ω = 0.036 eV, ε∞ = 10.9, ε0 = 12.9, and a separation of 0.30 eV before the coupling is included.

The dielectric factor is 1/ε* = 1/10.9 − 1/12.9 = 0.0142. For the L valley s = √(1 − 0.075/1.9) = 0.980 and arcsin(s) = 1.371, so

⟨√m⟩ = √0.075 × 1.371/0.980 = 0.383, m_p = 0.147.

One atomic unit of energy is 27.21 eV, so ω = 0.00132 in atomic units and √(2ω) = 0.0514. The coupling constants are

α_L = 0.01422 × 0.383/0.0514 = 0.106,
α_Γ = 0.01422 × √0.067/0.0514 = 0.072.

Multiplying by −0.036 eV gives shifts of −0.0038 eV at L and −0.0026 eV at Γ. The separation changes by their difference, −0.0012 eV (−1.2 meV), or about 0.4 % of the assumed 0.30 eV. By (9) the cloud at L holds 0.106/2 = 0.053 phonons, so the coupling is weak.

The harmonic mean of the L masses is 3/(2/0.075 + 1/1.9) = 0.110. It gives √(0.110/0.147) = 0.87 of the correct shift. The geometric mean, 0.2203, gives √(0.2203/0.1467) = 1.23 times the correct shift. In the change of the separation these errors grow, because the Γ shift is subtracted: the harmonic mean gives −0.0007 eV and the geometric mean −0.0021 eV, against −0.0012 eV. Averaging the square root of the wrong projection Σᵢ mᵢnᵢ² gives an L shift of −0.0075 eV, nearly twice the correct value.

The heavy axis contributes more than its share of directions. By the integral in (8), the part of the shift that comes from |u| > 0.9 is 1 − arcsin(0.9s)/arcsin(s) = 1 − 1.080/1.371 = 0.21. One tenth of the directions supplies about one fifth of the shift.

## Second half: a trial state, and what each derivation assumes

The symbols are those of the first half. The band has masses m₁, m₂, m₃, collected in the diagonal tensor M, and ε_q = ½ q·M⁻¹·q is the recoil energy. The LO phonon energy is ω, and the coupling is V_q² = 2πω/(Ωε*q²) with 1/ε* = 1/ε∞ − 1/ε0. The directional mass obeys 1/m(n) = Σᵢ nᵢ²/mᵢ. Perturbation theory gave the energy −Σ_q V_q²/(ω + ε_q), and its integral gave ΔE = −(1/ε*)√(ω/2)⟨√m⟩. In the GaAs example this is −0.0038 eV at L and −0.0026 eV at Γ.

### Removing the electron coordinate

The total momentum of electron and phonons is conserved. Consider the states in which it is zero. If the phonons carry the momentum Q = Σ_q q b_q†b_q, the electron must carry −Q, so the phonon configuration alone specifies the state. The kinetic energy is ½Q·M⁻¹·Q. The operator b_q e^{iq·r} removes a phonon q and adds q to the electron momentum, which keeps the total at zero, so within these states it acts as b_q alone. The Hamiltonian becomes

H₀ = ½ Q·M⁻¹·Q + Σ_q ω b_q†b_q + Σ_q V_q (b_q + b_q†). (10)

No approximation has been made. The difficulty now sits in the first term, which contains products of four phonon operators.

### A coherent cloud

Take as trial state a product of coherent states with real amplitudes, b_q|f⟩ = −f_q|f⟩. Then b_q†b_q has the mean value f_q², and b_q + b_q† has the mean value −2f_q. In Q·M⁻¹·Q, moving creation operators to the left leaves one extra term, from the commutator of b_q with b_q†:

Q·M⁻¹·Q = ΣΣ (q·M⁻¹·q′) b_q†b_q′†b_q b_q′ + Σ_q (q·M⁻¹·q) b_q†b_q.

Half of its mean value is ½K·M⁻¹·K + Σ_q ε_q f_q², where K = Σ_q q f_q² is the mean phonon momentum. The trial energy is therefore

E[f] = Σ_q (ω + ε_q) f_q² − 2Σ_q V_q f_q + ½ K·M⁻¹·K.

The last term cannot be negative. The first two are smallest, mode by mode, at

f_q = V_q/(ω + ε_q), (11)

where they sum to −Σ_q V_q²/(ω + ε_q). This choice is even in q, so K = 0 and the last term vanishes as well. It is thus the best choice of all real coherent amplitudes, and

E_trial = −Σ_q V_q²/(ω + ε_q). (12)

This is the second-order energy, obtained without assuming that V_q is small. A trial energy lies at or above the lowest energy of the Hamiltonian, so (12) is an upper bound on the ground-state energy of the model at any coupling strength.

### The sum as the spreading of a charge

The sum can be evaluated without separating length and direction of q. Write the denominator as an integral over a variable τ,

1/(ω + ε_q) = ∫₀^∞ dτ e^{−ωτ} e^{−ε_qτ}.

The factor e^{−ε_qτ} = exp(−½τΣᵢ qᵢ²/mᵢ) is the mean value of e^{iq·R} for a random displacement R whose components are independent Gaussian variables with variances τ/mᵢ. Since V_q² = (ω/(2ε*)) · 4π/(Ωq²), and Σ_q [4π/(Ωq²)] e^{iq·R} = 1/|R|, the energy (12) becomes

E_trial = −[ω/(2ε*)] ∫₀^∞ dτ e^{−ωτ} ⟨1/|R|⟩_τ. (13)

In this form the electron interacts with the polarization left by its own charge. The variable τ acts as an imaginary time, the lattice keeps its memory for about 1/ω, and meanwhile the electron spreads away from its starting point, less in the heavy directions. A heavier electron stays closer to the polarization and gains more energy.

Put Rᵢ = √(τ/mᵢ) gᵢ, where the gᵢ are independent Gaussian variables of unit variance. With g = |g|n,

|R|² = τ Σᵢ gᵢ²/mᵢ = τ|g|²/m(n), so 1/|R| = √m(n)/(√τ |g|).

The distribution of g is spherically symmetric. Its direction n is therefore uniform and independent of its length, and the mean factorizes:

⟨1/|R|⟩_τ = τ^(−1/2) ⟨1/|g|⟩ ⟨√m⟩.

The mean inverse length is

⟨1/|g|⟩ = [4π/(2π)^(3/2)] ∫₀^∞ g e^{−g²/2} dg = 4π/(2π)^(3/2) = √(2/π).

The remaining integral is ∫₀^∞ dτ e^{−ωτ} τ^(−1/2) = √(π/ω). Together,

E_trial = −[ω/(2ε*)] · √(2/π) · √(π/ω) · ⟨√m⟩ = −(1/ε*) √(ω/2) ⟨√m⟩. (14)

This agrees with the first derivation. Here n is a direction in rescaled position space, whereas before it was the direction of a phonon wavevector. The average is the same because in both cases n is uniform and enters through Σᵢ nᵢ²/mᵢ.

### Bounds on the effective average

The Gaussian variables also give a single integral for three unequal masses. Let X = Σᵢ gᵢ²/mᵢ. From ∫₀^∞ dt e^{−t²X/2} = √(π/(2X)) it follows that X^(−1/2) = √(2/π)∫₀^∞ dt e^{−t²X/2}. The mean of exp(−t²gᵢ²/(2mᵢ)) is (1 + t²/mᵢ)^(−1/2). The mean of X^(−1/2) is also √(2/π)⟨√m⟩, by the factorization above. Hence

⟨√m⟩ = ∫₀^∞ dt [(1 + t²/m₁)(1 + t²/m₂)(1 + t²/m₃)]^(−1/2). (15)

Let m_d = (m₁m₂m₃)^(1/3) be the geometric mean. Expand the product in (15) in powers of t². The sum of the three inverse masses is at least 3/m_d, and the sum of their products in pairs is at least 3/m_d², because an arithmetic mean is not below the geometric mean. The product is therefore at least (1 + t²/m_d)³, and

⟨√m⟩ ≤ ∫₀^∞ dt (1 + t²/m_d)^(−3/2) = √m_d.

For a lower bound, note that √m(n) is the function x^(−1/2) of x = 1/m(n), and this function is convex. Its average is at least its value at the average of x. Since ⟨nᵢ²⟩ = 1/3, that average is 1/m_c, with m_c the harmonic mean. With m_p = ⟨√m⟩²,

m_c ≤ m_p ≤ m_d. (16)

For the L valley the three values are 0.110, 0.147 and 0.220. The bounds are useful for a quick estimate, but here they are a factor of two apart.

### What the two derivations assume

Both use a parabolic band, one phonon energy, the 1/q² coupling at all wavevectors, an electron at the minimum and zero temperature. They differ in how they treat the coupling strength.

Perturbation theory needs weak coupling. In return it gives the value of the shift to leading order in α. By itself it does not give the sign of what is left out.

The trial state needs no small parameter, but it gives an inequality. It does not say how far the true energy lies below the bound. At strong coupling that distance may be large, so the result cannot decide whether a carrier traps itself. Taken together, the two derivations show that (14) is correct at weak coupling and that the remaining correction cannot raise the energy.

The leading correction can be found by counting phonons from the coherent cloud. Put b_q = c_q − f_q with f_q from (11). The constant terms in (10) then add up to E_trial. The terms linear in c_q have the coefficient V_q − ωf_q − ε_qf_q, which is zero. Of the rest, one term alone acts on the state without c phonons, namely

½ ΣΣ (q·M⁻¹·q′) f_q f_q′ c_q†c_q′†.

It creates a pair with energy 2ω + ε_{q+q′}. Each pair appears twice in the double sum, which cancels the factor ½ in its amplitude. Summing the squared amplitudes over distinct pairs restores a factor ½ in the energy:

E₄ = −½ ΣΣ (q·M⁻¹·q′)² f_q² f_q′² / (2ω + ε_{q+q′}). (17)

Each f_q² is proportional to the coupling strength, so E₄ is of second order in α. For equal masses, numerical quadrature of (17) gives −0.0159α²ω. For the L valley, quadrature over both lengths and both directions gives −8 × 10⁻⁶ eV, about 0.2 % of the shift. Weak coupling is therefore not the assumption that limits the example.

### Temperature

At temperature T each mode holds N = 1/(e^{ω/kT} − 1) phonons on average. Emission is enhanced by N + 1, which multiplies the shift by the same factor. The electron can also absorb a phonon and go to energy ε_q, which contributes N Σ_q V_q²/(ω − ε_q + i0). With q = √(2m(n)ω) x, the real part contains the principal value of ∫₀^∞ dx/(1 − x²). The antiderivative ½ ln|(1 + x)/(1 − x)| vanishes at both ends, and its divergences on the two sides of x = 1 cancel, so the real part is zero. The imaginary part contains

π ∫₀^∞ dq δ(q²/(2m(n)) − ω) = π √(m(n)/(2ω)) = (π/2) √(2m(n)/ω),

which is the same radial integral as in the zero-temperature shift. At the band minimum, to second order,

shift = (N + 1)ΔE, half-width = N|ΔE|. (18)

Both keep the factor ⟨√m⟩. At 300 K, N = 0.33. The L minimum shifts by −0.0051 eV and has a half-width of 0.0013 eV. That width is as large as the zero-temperature change of the Γ–L separation.

### Beside a real device

The inputs describe GaAs in the range of transferred-electron devices, and the zero-temperature model omits several effects. Of the changes of the shift estimated here, the largest comes from the temperature of use, which in the parabolic model raises the magnitude of the shift at the minimum by 33 %. Moreover, the mean thermal energy (3/2)kT is 1.08ω at 300 K, so an average electron is not at the minimum, and (18) does not give its shift.

The band is not parabolic at the recoil energies involved. Two changes were made in the radial integral and evaluated numerically. Cutting the wavevector at a sphere with the volume of the Brillouin zone, for a lattice constant of 5.65 angstrom, lowers the magnitude by 2.6 %. Replacing the recoil energy E by the solution of E(1 + aE) = q²/(2m(n)), with a rough a = 0.5 per eV in every direction, then raises it by 13 %. This is more than the small number aω = 0.018 suggests. Most of the rise comes from the slow tail of the integral: in the parabolic model without a cutoff, the fraction (2/π) arctan √(aω) = 0.085 of the shift comes from recoil energies above 1/a = 2 eV, where the modified energy is lower by more than a third. At large q that energy grows linearly, so without a cutoff the integral would diverge logarithmically. The 13 % is thus an indication of size, and a better value needs the actual band structure. The length 1/√(2mω) points the same way: it is 38 angstrom across the L axis but 7.5 angstrom along it, not far above the lattice constant.

Other carriers screen the coupling. For 10¹⁶ per cm³ at 300 K, static Debye screening lowers the magnitude by 9 %, on the assumption that the carriers follow the lattice vibration without delay. That assumption is not met at this density: the plasma energy is about 0.004 eV for carriers with the Γ mass, far below ω. The 9 % is therefore only an indication of size, and the value depends on how the frequency dependence of the screening is treated. A field of 0.005 MV/cm changes the potential energy by 0.0019 eV over 38 angstrom, about 5 % of ω. This holds for the average field. Transferred-electron devices can form domains with much higher fields, and at 0.05 MV/cm the same estimate gives half of ω, so the field can no longer be neglected there. Raising ε∞ by 0.1 lowers the shift by 6 %, because 1/ε* is a small difference of two similar numbers. The percentages for cutoff, nonparabolicity and screening refer to the L shift alone. The Γ shift changes too, so they cannot be applied directly to the change of the separation.

Electrons at L also decay to Γ. The golden rule, with a parabolic Γ band, a deformation potential of 10 eV/angstrom, a phonon energy of 0.028 eV and a mass density of 5.3 g/cm³, all rough, gives ħ times the decay rate as 0.0009 eV at 300 K. This is a full width, so it adds a half-width of about 0.0005 eV to the 0.0013 eV from LO absorption. Scattering to the other L valleys is not included and adds to the width. Together with the width from LO absorption, this means that the change of the separation, −0.0012 eV at zero temperature and −0.0016 eV at 300 K by (18), is not a resolved displacement of a sharp level at room temperature. It should not be added to a measured valley separation either, since measured energies and masses already contain the polaron effect.

In a crystal that is not cubic, the dielectric constants may depend on direction. If ω may still be taken as constant and the coupling is 2πω/(Ωε*(n)q²), the radial integral is unchanged for each direction, and ⟨√m⟩/ε* is replaced by ⟨√m(n)/ε*(n)⟩. If ω depends on direction as well, √ω must also be moved inside the average.

Numbers in the example were calculated in double precision.
